\section*{Thermodynamic and vertical charge-transition levels of a defect with displaced parabolas, part 2}

A defect has two charge states, $A$ and $B$, and $B$ contains $n$ more electrons. The problem is how its level with relaxed atoms is related to its levels with atoms held fixed, and when the mean of two fixed-atom levels gives the relaxed one.

The vector $Q$ collects the atomic displacements. The minima are $Q_A$ and $Q_B$, with $d=Q_B-Q_A$. From the total energies, $E_A=E^{\rm tot}_A$ and $E_B=E^{\rm tot}_B-nE_{\rm v}$, up to a common constant, where $E_{\rm v}$ is the energy of a chosen band edge. All levels and the Fermi level $\mu$ are measured from that edge. The thermodynamic level, the vertical level and the relaxation energies are
\begin{equation}
\varepsilon=\frac{E_B(Q_B)-E_A(Q_A)}{n}.
\label{eq:thermo}
\end{equation}
\begin{equation}
v(Q)=\frac{E_B(Q)-E_A(Q)}{n}.
\label{eq:vertical}
\end{equation}
\begin{align}
\lambda_B&=E_B(Q_A)-E_B(Q_B),\label{eq:lamB}\\
\lambda_A&=E_A(Q_B)-E_A(Q_A).\label{eq:lamA}
\end{align}
State $A$ is the more stable for $\mu<\varepsilon$, and $B$ for $\mu>\varepsilon$. Here $\varepsilon$ compares classical minima, without vibrations or spin degeneracy.

For surfaces of any shape, the error of the mean is
\begin{equation}
\frac{v(Q_A)+v(Q_B)}{2}-\varepsilon=\frac{\lambda_B-\lambda_A}{2n}.
\label{eq:error}
\end{equation}
For quadratic surfaces with matrices of second derivatives (Hessians) $H_A$ and $H_B$, it becomes
\begin{equation}
\frac{v(Q_A)+v(Q_B)}2-\varepsilon=\frac{d^{T}(H_B-H_A)d}{4n}.
\label{eq:unequal}
\end{equation}
In one dimension these matrices are force constants $k_A$ and $k_B$, written $k$ when equal, and
\begin{align}
k_Av(Q_A)+k_Bv(Q_B)
&=k_A\Big(\varepsilon+\frac{k_Bd^2}{2n}\Big)+k_B\Big(\varepsilon-\frac{k_Ad^2}{2n}\Big)\nonumber\\
&=(k_A+k_B)\varepsilon .
\label{eq:weighted}
\end{align}

The force per added electron is $g$. The numerical output also lists a 4-mode test, in model units, with $n=2$, $g=(2,1,-1,0.5)$ and $v(Q_A)=3$. There $H_A$ has 4 on the diagonal and $-1$ beside it, and $H_B$ has 2 added to each diagonal element. With $d^{T}d\approx0.789$, \eqref{eq:unequal} predicts an error of 0.197.

\section{An oxide trap and the limits of the rule}

\textbf{Q.} Before we put in numbers, which symbols and results do we need?

\textbf{A.} State $B$ has $n$ more electrons than $A$; the minima are $Q_A$ and $Q_B$, separated by $d=Q_B-Q_A$. The thermodynamic level $\varepsilon$ compares relaxed energies, and the vertical level $v(Q)$ compares energies at one geometry. For surfaces of any shape,
\begin{equation}
v(Q_A)=\varepsilon+\frac{\lambda_B}{n},\qquad
v(Q_B)=\varepsilon-\frac{\lambda_A}{n},
\label{eq:recall}
\end{equation}
where $\lambda_B$ and $\lambda_A$ are the relaxation energies. They are equal for parabolas of equal curvature, and then $\varepsilon$ is the mean of the two vertical levels.

\textbf{Q.} Take a trap in the gate oxide of a silicon transistor. What goes in?

\textbf{A.} Let $A$ be neutral and $B$ have charge $-1$, so $n=1$. The following are round model values, not those of an identified defect. One coordinate has force constant $k=2000$ eV/nm$^2$. The added electron exerts a force $g=80$ eV/nm. The vertical level at the neutral geometry is 6.9 eV above the valence edge of SiO$_2$. With $Q_A=0$ and $E_A(Q_A)=0$,
\begin{align}
E_A(Q)&=\tfrac12kQ^2,\\
E_B(Q)&=\tfrac12kQ^2+6.9\ {\rm eV}-gQ .
\end{align}
The minimum of $B$ lies where $kQ=g$:
\begin{equation}
d=\frac{80}{2000}\ {\rm nm}=0.040\ {\rm nm}.
\end{equation}
The two energies there are
\begin{align}
E_A(Q_B)&=\tfrac12(2000)(0.040)^2\ {\rm eV}=1.6\ {\rm eV},\\
E_B(Q_B)&=(1.6+6.9-80\times0.040)\ {\rm eV}=5.3\ {\rm eV}.
\end{align}
Thus $\varepsilon=5.3$ eV from the relaxed energies. The vertical levels are $v(Q_A)=6.9$ eV and $v(Q_B)=5.3-1.6=3.7$ eV. Their mean is $(6.9+3.7)/2=5.3$ eV, as it must be. The numerical output lists these energies.

\textbf{Q.} What do three such different levels mean for the silicon next to the oxide?

\textbf{A.} On the same scale, rough silicon band edges are 4.5 eV and 5.6 eV. The thermodynamic level is inside the silicon gap, 0.8 eV above its valence edge. The vertical level of the empty trap is 1.3 eV above the silicon conduction edge, and that of the filled trap is 0.8 eV below the valence edge. Judged by either vertical level alone, the trap would seem to have no level in the silicon gap. Yet its equilibrium charge changes when the Fermi level crosses 5.3 eV.

\textbf{Q.} Suppose the negative state is softer. Does a modest change matter?

\textbf{A.} Keep $d$, $\varepsilon$ and $k_A$ fixed and reduce $k_B$ by 20\,\%, to 1600 eV/nm$^2$. The error of the mean is
\begin{equation}
\frac{(k_B-k_A)d^2}{4}=\frac{(-400)(0.040)^2}{4}\ {\rm eV}=-0.16\ {\rm eV}.
\end{equation}
The vertical levels are now 6.58 eV and 3.70 eV. Their weighted mean is
\begin{equation}
\frac{2000\times6.58+1600\times3.70}{3600}\ {\rm eV}=5.30\ {\rm eV},
\end{equation}
which restores the thermodynamic level.

\textbf{Q.} If the curvatures at the two minima agree, am I safe?

\textbf{A.} No. The rule needs equal relaxation energies. Equal curvature at the minima is enough if the surfaces stay parabolic over the whole distance $d$, but not in general. Take two identical Morse curves, one centred on each minimum:
\begin{equation}
M(x)=\frac{k}{2a^2}\left(1-e^{-ax}\right)^2 .
\end{equation}
For small $x$ the bracket is $ax$, so $M\approx kx^2/2$ and the curvature at the minimum is $k$ for any $a$. But stretching, $x>0$, costs less than compression by the same amount. Let $E_A=M(Q)$ and $E_B=\varepsilon+M(Q-d)$. Then $\lambda_A=M(d)$ and $\lambda_B=M(-d)$. With $y=ad$, the error of the mean is
\begin{align}
\frac{M(-d)-M(d)}2
&=\frac{k}{4a^2}\left[(1-e^{y})^2-(1-e^{-y})^2\right]\nonumber\\
&=\frac{k}{4a^2}\left[e^{2y}-e^{-2y}-2(e^{y}-e^{-y})\right]\nonumber\\
&=\frac{k}{2a^2}\left[\sinh2y-2\sinh y\right].
\label{eq:morse}
\end{align}
For small $y$, $\sinh 2y\approx2y+\frac43y^3$ and $2\sinh y\approx2y+\frac13y^3$. The bracket is then $y^3$, and the error begins as $kad^3/2$.

For $k$, $d$ and $\varepsilon$ of the example, the error is 0.06 eV at $a=1$ nm$^{-1}$, 0.32 eV at 5 nm$^{-1}$ and 1.50 eV at 20 nm$^{-1}$. The last value of $a$ is roughly that of a strong covalent bond. If one such bond took up the whole displacement, the rule would be useless.

\textbf{Q.} Then how can it ever work for a relaxation as large as this?

\textbf{A.} The displacement may be shared. Suppose that $N$ independent, equal bonds are each stretched by $d/\sqrt N$. The sum of squares is still $d^2$, so the harmonic relaxation energy is unchanged. The leading error becomes
\begin{equation}
N\,\frac{ka}{2}\left(\frac{d}{\sqrt N}\right)^3=\frac{kad^3}{2\sqrt N}.
\end{equation}
With $a=20$ nm$^{-1}$ and $N=16$ this is $1.28/4=0.32$ eV, still not small. If some bonds stretch while others shorten, their cubic terms have opposite signs and partly cancel. Whether this happens in a given defect has to be found from its computed surfaces.

\textbf{Q.} Devices run warm. Where do temperature and spin enter?

\textbf{A.} They shift the Fermi level at which the trap is half filled. Write $\theta$ for Boltzmann's constant times the temperature, and let $\omega_A$ and $\omega_B$ be the vibrational frequencies. The partition function of one oscillator, counted from its classical minimum, is a geometric series:
\begin{equation}
z=\sum_{j=0}^{\infty}e^{-\hbar\omega(j+1/2)/\theta}
=\frac{e^{-\hbar\omega/2\theta}}{1-e^{-\hbar\omega/\theta}}
=\frac{1}{2\sinh(\hbar\omega/2\theta)} .
\end{equation}
Let the neutral state be a spin singlet and the negative state a doublet. The ratio of their probabilities is $2\,e^{(\mu-\varepsilon)/\theta}z_B/z_A$. Setting it to one and taking the logarithm gives
\begin{equation}
\mu_{1/2}=\varepsilon-\theta\ln2+\theta\ln\frac{\sinh(\hbar\omega_B/2\theta)}{\sinh(\hbar\omega_A/2\theta)} .
\end{equation}
For equal curvature and equal mass the last term vanishes, zero-point energy included. The spin term is $-18$ meV at 300 K and $-24$ meV at 400 K.

With an effective mass of 20 atomic mass units the vibrational quantum is 65 meV. The 20\,\% softer negative state then adds $-4$ meV at 300 K and $-5$ meV at 400 K. These shifts are small beside the 0.16 eV error that the same softening causes in the mean. They refer to one mode and to fixed band edges; a defect that changes many frequencies adds one such term for each.

\textbf{Q.} There is also a strong field in the oxide. Does it spoil the parabolas?

\textbf{A.} A uniform field does not, if the charges that move with the atoms are constant. It adds energies linear in $Q$, which shift minima and leave curvatures alone. Place the trap at depth $x=1$ nm and take a field of 5 MV/cm, half of a rough breakdown field of 10 MV/cm. The force on an electron is $F=0.5$ eV/nm. Let it point into the oxide, let the added electron move with $Q$ in that direction, and let the neutral state be unaffected. Then
\begin{equation}
E_B^{F}(Q)=E_B(Q)-F(x+Q).
\end{equation}
The total force on the coordinate in state $B$ is now $g+F$, so the minimum moves to $(g+F)/k=d+F/k$. The relaxation energy grows from $g^2/2k$ to $(g+F)^2/2k$, and the vertical level at $Q=0$ falls by $Fx$. Therefore
\begin{align}
\Delta\varepsilon&=-Fx-\frac{(g+F)^2-g^2}{2k}\nonumber\\
&=-F(x+d)-\frac{F^2}{2k}.
\end{align}
The first term is $-0.5\times1.04=-0.52$ eV, and the second is below 0.1 meV. Relative to the band edges at the interface, the level falls to 4.78 eV. The vertical levels become 6.40 eV and 3.16 eV, whose mean is again 4.78 eV.

\textbf{Q.} My energies come from a periodic supercell. Can the cell itself upset the mean?

\textbf{A.} Yes, if its errors are corrected in some of the energies and not in others. A charged defect interacts with its own images. For a point charge $e$ in a cubic cell of edge $L$, with a uniform neutralizing background and relative permittivity $\epsilon_r$, the interaction energy per cell is
\begin{equation}
E_{\rm im}=-\frac{\alpha e^2}{8\pi\epsilon_0\epsilon_rL},\qquad \alpha=2.8373 .
\end{equation}
The potential of images and background at the charge scales as $1/L$, since $L$ is the only length; the number $\alpha$ comes from the lattice sum. Half of charge times potential avoids counting each pair twice. The energy is negative, so its magnitude must be added to the computed energy.

When the atoms have relaxed, the static permittivity applies, roughly 3.9 in SiO$_2$. When an electron is added to frozen atoms, only electrons screen it, with a permittivity of roughly 2.1. For $L=1.5$ nm the magnitudes are 0.35 eV and 0.65 eV. Without correction, $E_B(Q_A)$ is too low by 0.65 eV and $E_B(Q_B)$ by 0.35 eV, so $\lambda_B$ is too small by 0.30 eV.

The neutral state at $Q_B$ has an error too, because its frozen ionic polarization has images. In a linear dielectric the ions respond harmonically, with the same curvature in both charge states. The cell must then change $\lambda_A$ as much as $\lambda_B$, which makes $E_A(Q_B)$ too low by 0.30 eV. With no correction at all, the mean and $\varepsilon$ are therefore both too low by 0.35 eV and still agree. If only the two charged energies are corrected, $v(Q_B)$ is too high by 0.30 eV and the mean by 0.15 eV. If all energies are corrected but the static permittivity is used for $E_B(Q_A)$, then $v(Q_A)$ is too low by 0.30 eV and the mean by 0.15 eV.

\textbf{Q.} A thermodynamic level presumes equilibrium. Is there time to reach it?

\textbf{A.} An electron at the silicon conduction edge can enter without change of energy when the vertical level meets that edge:
\begin{equation}
6.9-80\,Q=5.6\quad\Rightarrow\quad Q=0.01625\ {\rm nm}.
\end{equation}
The neutral trap must first be distorted to this point, at a cost of $\frac12(2000)(0.01625)^2=0.264$ eV. The electron must also tunnel through 1 nm of oxide. With a rough SiO$_2$ gap of 8.8 eV the barrier is $8.8-5.6=3.2$ eV. In a flat barrier of height $U$ the wave function obeys $\psi''=\kappa^2\psi$ with $\kappa=\sqrt{2m^*U}/\hbar$. For $m^*=0.4$ electron masses, $\kappa=5.80$ nm$^{-1}$, and the density falls by $e^{-2\kappa x}=e^{-11.6}\approx9\times10^{-6}$.

Multiply this factor by the vibrational frequency, $1.56\times10^{13}$ Hz, and by the Boltzmann factor of the barrier at 300 K. The inverse is a capture time of about $2\times10^{-4}$ s without a field. This is a crude estimate and not a bound. Every crossing is assumed to find an electron at the silicon edge, whatever the carrier density, and to transfer it if it tunnels, which at low carrier density makes the time too short, possibly by orders of magnitude, while for a dense inversion or accumulation layer the direction of this error is not certain; tunnelling of the atoms through their barrier is left out, which makes it too long, by a factor of about five for these parabolas. Depth matters strongly: at fixed barrier, another nanometre multiplies the time by about $10^5$. A deep trap may then stay out of equilibrium during a measurement, and $\varepsilon$ alone does not give its charge.

\textbf{Q.} How close is all this to a real gate oxide?

\textbf{A.} The relaxation energy of 1.6 eV was chosen to represent a trap that relaxes strongly; it was not computed for a particular defect. A field of 5 MV/cm is high but realistic for thin oxides under stress. A real oxide is amorphous, and its traps have a spread of levels and relaxation energies instead of one value of each. The assumption most at risk is that of equal parabolas, because charge capture can rearrange bonds. In the example a 20\,\% softening moves the mean by $-0.16$ eV, and Morse anharmonicity moves it by 0.06 to 1.5 eV over the range of $a$ considered, upwards if capture stretches the bond and downwards if it shortens it. The silicon gap is only 1.1 eV wide, so the larger of these errors could place the level on the wrong side of a band edge. For such a defect $\varepsilon$ should be taken from the two relaxed total energies.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (round model values)
force constant k = 2000 eV/nm^2
force of added electron = 80 eV/nm
effective mass = 20 amu
Si valence edge (rough) = 4.5 eV
Si conduction edge (rough) = 5.6 eV
SiO2 gap (rough) = 8.8 eV
LEVELS above SiO2 valence edge
displacement Q_B - Q_A = 0.0400 nm
E_A(Q_A) = 0.000 eV
E_A(Q_B) = 1.600 eV
E_B(Q_A) = 6.900 eV
E_B(Q_B) = 5.300 eV
relaxation energy lam_A = 1.600 eV
relaxation energy lam_B = 1.600 eV
vertical level at Q_A = 6.900 eV
vertical level at Q_B = 3.700 eV
mean of vertical levels = 5.300 eV
vertical level at midpoint = 5.300 eV
thermodynamic level = 5.300 eV
same, above Si valence edge = 0.800 eV
ERROR OF THE MEAN (mean minus thermodynamic level)
softer B, k_B = 1600 eV/nm^2: -0.160 eV
weighted mean for softer B = 5.300 eV
Morse surfaces, a = 1 /nm: 0.064 eV
Morse surfaces, a = 5 /nm: 0.323 eV
Morse surfaces, a = 20 /nm: 1.498 eV
4-mode test, unequal Hessians: 0.197 (model units)
TEMPERATURE (shift of half-filling Fermi level)
vibrational quantum = 64.7 meV
300 K, spin factor 2: -17.9 meV
300 K, softer B: -4.1 meV more
400 K, spin factor 2: -23.9 meV
400 K, softer B: -4.8 meV more
OXIDE FIELD
field = 5 MV/cm, depth = 1.0 nm
rough breakdown field = 10 MV/cm
shift of thermodynamic level = -0.520 eV
mean minus level in field = 0.000 eV
SUPERCELL
cubic cell edge = 1.5 nm, Madelung = 2.8373
permittivity: static 3.9, electronic 2.1
image energy, static screening = 0.349 eV
image energy, electronic screening = 0.649 eV
error of mean if screening confused = 0.150 eV
EQUILIBRATION from Si conduction edge, no field
surface crossing at Q = 0.01625 nm
capture barrier = 0.264 eV
tunnel barrier = 3.2 eV, mass = 0.4 m_e
decay constant = 5.80 /nm
tunnelling attenuation = 9.2e-06
attempt frequency = 1.56e+13 Hz
crude shortest capture time, 300 K = 2e-04 s
\end{verbatim}
